# Labelling finite Lorentz representations and reading off their spins: verification in Python

```python
"""Finite-dimensional representations of the Lorentz algebra.

Result under test: A=(J+iK)/2 and B=(J-iK)/2 are commuting angular momenta.
An irreducible representation is labelled (j1,j2), has dimension
(2j1+1)(2j2+1), and contains spins |j1-j2|,...,j1+j2 once each.
J: rotation generators; K: boost generators; c=hbar=1; metric (+,-,-,-).
Active transformations are exp(-i theta.J - i zeta.K).
Weyl, Dirac, vector and field-strength cases are built from their definitions.
"""
from collections import Counter
from fractions import Fraction
import numpy as np
import sympy as sp
from scipy.linalg import expm, null_space

eps = np.array([[[float(sp.LeviCivita(i, j, k)) for k in range(3)]
                 for j in range(3)] for i in range(3)])
metric = np.diag([1.0, -1.0, -1.0, -1.0])


def close(x, y, tol=1e-9):
    return np.allclose(x, y, atol=tol, rtol=tol)


def comm(x, y):
    return x @ y - y @ x


def square(G):
    return sum(g @ g for g in G)


def along(n, G):
    return np.tensordot(n, G, axes=1)


def split(J, K):
    return (J + 1j * K) / 2, (J - 1j * K) / 2


def spin_matrices(twice_j):
    j = twice_j / 2
    m = j - np.arange(twice_j + 1)
    plus = np.diag(np.sqrt(j * (j + 1) - m[1:] * (m[1:] + 1)), 1)
    return np.array([(plus + plus.T) / 2, (plus - plus.T) / 2j,
                     np.diag(m)], dtype=complex)


def product_rep(p, q):
    """Generators for j1=p/2, j2=q/2."""
    A = np.array([np.kron(s, np.eye(q + 1)) for s in spin_matrices(p)])
    B = np.array([np.kron(np.eye(p + 1), s) for s in spin_matrices(q)])
    return A + B, -1j * (A - B)


def check_algebra(J, K):
    A, B = split(J, K)
    for i in range(3):
        for j in range(3):
            e = eps[i, j]
            assert close(comm(J[i], J[j]), 1j * along(e, J))
            assert close(comm(J[i], K[j]), 1j * along(e, K))
            assert close(comm(K[i], K[j]), -1j * along(e, J))
            assert close(comm(A[i], A[j]), 1j * along(e, A))
            assert close(comm(B[i], B[j]), 1j * along(e, B))
            assert close(comm(A[i], B[j]), 0)


def spin_content(J):
    """Doubled spins found by diagonalizing J squared."""
    J2 = square(J)
    assert close(J2, J2.conj().T)
    twice = np.sqrt(1 + 4 * np.linalg.eigvalsh(J2).clip(0)) - 1
    assert close(twice, np.round(twice), 1e-6)
    found = []
    for s, number in sorted(Counter(np.round(twice).astype(int)).items()):
        assert number % (s + 1) == 0
        found += [int(s)] * (number // (s + 1))
    return found


def find_labels(J, K):
    """Doubled labels from vectors killed by both raising operators."""
    A, B = split(J, K)
    Ap, Am = A[0] + 1j * A[1], A[0] - 1j * A[1]
    Bp, Bm = B[0] + 1j * B[1], B[0] - 1j * B[1]
    N = null_space(np.vstack([Ap, Bp]), rcond=1e-10)
    mixed = N.conj().T @ (A[2] + np.sqrt(2) * B[2]) @ N
    assert close(mixed, mixed.conj().T)
    _, U = np.linalg.eigh(mixed)
    labels = []
    for v in (N @ U).T:
        pair = []
        for third, up, down in ((A[2], Ap, Am), (B[2], Bp, Bm)):
            a = np.vdot(v, third @ v).real
            assert close(third @ v, a * v)
            vec, m = v, 0
            while np.linalg.norm(vec) > 1e-8:
                m += 1
                assert m <= len(v)
                lower = down @ vec
                assert close(up @ lower, m * (2 * a - m + 1) * vec)
                vec = lower
            assert close(m, 2 * a + 1)
            pair.append(m - 1)
        labels.append(tuple(pair))
    return sorted(labels, reverse=True)


def commutant_dimension(J, K):
    n = J.shape[1]
    one = np.eye(n)
    M = np.vstack([np.kron(one, g) - np.kron(g.T, one) for g in [*J, *K]])
    return n * n - np.linalg.matrix_rank(M, tol=1e-9)


def invariant_forms(J, K):
    """All H satisfying H G = G^dagger H for every generator G."""
    n = J.shape[1]
    one = np.eye(n)
    M = np.vstack([np.kron(g.T, one) - np.kron(one, g.conj().T)
                   for g in [*J, *K]])
    return [v.reshape((n, n), order="F")
            for v in null_space(M, rcond=1e-10).T]


# Four-vector generators from explicit finite transformations.
eta = sp.symbols("eta", real=True)
Jv, Kv = [], []
for i in range(3):
    a, b, c = i + 1, (i + 1) % 3 + 1, (i + 2) % 3 + 1
    R, L = sp.eye(4), sp.eye(4)
    R[b, b] = R[c, c] = sp.cos(eta)
    R[b, c], R[c, b] = -sp.sin(eta), sp.sin(eta)
    L[0, 0] = L[a, a] = sp.cosh(eta)
    L[0, a] = L[a, 0] = sp.sinh(eta)
    for matrix, target in ((R, Jv), (L, Kv)):
        derivative = matrix.diff(eta).subs(eta, 0)
        target.append(1j * np.array(derivative.tolist(), dtype=complex))
Jv, Kv = np.array(Jv), np.array(Kv)

# Dirac generators from gamma matrices; Weyl generators are its blocks.
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]],
                  [[1, 0], [0, -1]]], dtype=complex)
zero, one2 = np.zeros((2, 2)), np.eye(2)
gamma = [np.block([[zero, one2], [one2, zero]]).astype(complex)]
gamma += [np.block([[zero, s], [-s, zero]]) for s in pauli]
Jd = np.array([0.25j * comm(gamma[(i + 1) % 3 + 1], gamma[(i + 2) % 3 + 1])
               for i in range(3)])
Kd = np.array([0.25j * comm(gamma[0], gamma[i + 1]) for i in range(3)])
Jl, Kl = Jd[:, :2, :2], Kd[:, :2, :2]
Jr, Kr = Jd[:, 2:, 2:], Kd[:, 2:, 2:]


# Field-strength generators from F -> Lambda F Lambda^T.
def field_tensor(E, Bmag):
    F = np.zeros((4, 4), dtype=complex)
    F[1:, 0], F[0, 1:] = E, -np.asarray(E)
    F[1:, 1:] = -np.einsum("ijk,k->ij", eps, Bmag)
    return F


def field_components(F):
    return np.concatenate([F[1:, 0],
                           -0.5 * np.einsum("ijk,ij->k", eps, F[1:, 1:])])


def field_generator(G):
    columns = []
    for unit in np.eye(6):
        F = field_tensor(unit[:3], unit[3:])
        columns.append(field_components(G @ F + F @ G.T))
    return np.array(columns).T


Jf = np.array([field_generator(g) for g in Jv])
Kf = np.array([field_generator(g) for g in Kv])

cases = [("left Weyl", Jl, Kl, [(1, 0)], [1]),
         ("right Weyl", Jr, Kr, [(0, 1)], [1]),
         ("Dirac", Jd, Kd, [(1, 0), (0, 1)], [1, 1]),
         ("vector", Jv, Kv, [(1, 1)], [0, 2]),
         ("field strength", Jf, Kf, [(2, 0), (0, 2)], [2, 2])]
for name, J, K, expected_labels, expected_spins in cases:
    check_algebra(J, K)
    assert find_labels(J, K) == expected_labels
    assert spin_content(J) == expected_spins
    assert commutant_dimension(J, K) == len(expected_labels)

# General labels: irreducibility, Casimirs, spins, 2 pi sign, invariant forms.
for p in range(4):
    for q in range(4):
        J, K = product_rep(p, q)
        n = J.shape[1]
        check_algebra(J, K)
        assert find_labels(J, K) == [(p, q)]
        assert spin_content(J) == list(range(abs(p - q), p + q + 1, 2))
        ca, cb = p * (p + 2) / 4, q * (q + 2) / 4
        assert close(square(J) - square(K), 2 * (ca + cb) * np.eye(n))
        JK = sum(J[i] @ K[i] for i in range(3))
        assert close(JK, -1j * (ca - cb) * np.eye(n))
        assert close(expm(-2j * np.pi * J[2]), (-1) ** (p + q) * np.eye(n))
        assert close(K, -K.conj().transpose(0, 2, 1))
        if n <= 9:
            assert commutant_dimension(J, K) == 1
            forms = invariant_forms(J, K)
            assert len(forms) == int(p == q)
            if p == q and p > 0:
                H = forms[0] + forms[0].conj().T
                if np.linalg.norm(H) < 0.1:
                    H = 1j * (forms[0] - forms[0].conj().T)
                w = np.linalg.eigvalsh(H)
                assert w[0] < -1e-6 and w[-1] > 1e-6
dirac_forms = invariant_forms(Jd, Kd)
assert len(dirac_forms) == 2
assert all(abs(np.trace(H)) < 1e-9 for H in dirac_forms)

# Chirality and parity.
gamma5 = 1j * gamma[0] @ gamma[1] @ gamma[2] @ gamma[3]
Ad, Bd = split(Jd, Kd)
assert close(square(Ad), 0.75 * (np.eye(4) - gamma5) / 2)
assert close(square(Bd), 0.75 * (np.eye(4) + gamma5) / 2)
field_parity = np.diag([-1, -1, -1, 1, 1, 1])
for P, J, K in ((gamma[0], Jd, Kd), (metric, Jv, Kv),
                (field_parity, Jf, Kf)):
    A, B = split(J, K)
    for i in range(3):
        assert close(P @ J[i] @ P, J[i])
        assert close(P @ K[i] @ P, -K[i])
        assert close(P @ A[i] @ P, B[i])

# A general finite transformation links spinors and vectors.
theta, zeta_vec = np.array([0.4, -0.7, 0.2]), np.array([-0.3, 0.5, 0.6])


def finite(J, K):
    return expm(-1j * (along(theta, J) + along(zeta_vec, K)))


Lam, D, ML = finite(Jv, Kv), finite(Jd, Kd), finite(Jl, Kl)
assert close(Lam.T @ metric @ Lam, metric)
for mu in range(4):
    rotated = sum(Lam[mu, nu] * gamma[nu] for nu in range(4))
    assert close(np.linalg.inv(D) @ gamma[mu] @ D, rotated)
x = np.array([1.3, 0.2, -0.8, 0.5])


def vector_matrix(y):
    return y[0] * one2 - along(y[1:], pauli)


assert close(ML @ vector_matrix(x) @ ML.conj().T, vector_matrix(Lam @ x))

# E-iB carries (1,0), E+iB carries (0,1).
S = Jv[:, 1:, 1:]
minus = np.hstack([np.eye(3), -1j * np.eye(3)])
plus = minus.conj()
Af, Bf = split(Jf, Kf)
for i in range(3):
    assert close(minus @ Af[i], S[i] @ minus) and close(minus @ Bf[i], 0)
    assert close(plus @ Bf[i], S[i] @ plus) and close(plus @ Af[i], 0)
    X = -1j * S[i]  # cross product with the unit vector i
    O = np.zeros((3, 3))
    assert close(-1j * Kf[i], np.block([[O, -X], [X, O]]))

# Two four-vectors.
J2v = np.array([np.kron(g, np.eye(4)) + np.kron(np.eye(4), g) for g in Jv])
K2v = np.array([np.kron(g, np.eye(4)) + np.kron(np.eye(4), g) for g in Kv])
two_vector_labels = find_labels(J2v, K2v)
assert two_vector_labels == [(2, 2), (2, 0), (0, 2), (0, 0)]

# Worked boost along z.
speed = 0.6
zeta = np.arctanh(speed)
lorentz = 1 / np.sqrt(1 - speed**2)
boost = expm(-1j * zeta * Kv[2]).real
left = expm(-1j * zeta * Kl[2])[0, 0].real
right = expm(-1j * zeta * Kr[2])[0, 0].real
factors = np.sort(np.linalg.eigvalsh(boost))
weights = np.sort([np.exp(-zeta * (m1 - m2))
                   for m1 in (-0.5, 0.5) for m2 in (-0.5, 0.5)])
assert close(factors, weights)
assert close([left, right], [np.exp(-zeta / 2), np.exp(zeta / 2)])
vector_out = boost @ np.array([1.0, 0, 0, 0])
assert close(vector_out, [lorentz, 0, 0, lorentz * speed])
E0, B0 = np.array([1.0, 0, 0]), np.zeros(3)
fields = field_components(boost @ field_tensor(E0, B0) @ boost.T).real
E1, B1 = fields[:3], fields[3:]
f1 = expm(-zeta * S[2]) @ (E0 - 1j * B0)
assert close(f1, E1 - 1j * B1)
assert close(E1, [lorentz, 0, 0]) and close(B1, [0, lorentz * speed, 0])
assert close(f1 @ f1, E0 @ E0 - B0 @ B0 - 2j * E0 @ B0)


def half(n):
    return str(Fraction(int(n), 2))


def show_labels(labels):
    return " + ".join(f"({half(p)},{half(q)})" for p, q in labels)


def show(v):
    return "(" + ", ".join(f"{round(float(t), 10) + 0.0:.4f}" for t in v) + ")"


print("Representation: labels; complex dimension; spins; 2pi sign")
for name, J, K, _, _ in cases:
    sign = round(expm(-2j * np.pi * J[2])[0, 0].real)
    spins = " + ".join(half(s) for s in spin_content(J))
    print(f"{name}: {show_labels(find_labels(J, K))}; {J.shape[1]}; "
          f"{spins}; {sign:+d}")
print("vector x vector:", show_labels(two_vector_labels))
print("vector J^2 eigenvalues (hbar^2):",
      show(np.linalg.eigvalsh(square(Jv))))
print(f"boost speed along z (c): {speed:.4f}")
print(f"rapidity (dimensionless): {zeta:.6f}")
print(f"Lorentz factor (dimensionless): {lorentz:.4f}")
print(f"left spin-up amplitude factor (dimensionless): {left:.6f}")
print(f"right spin-up amplitude factor (dimensionless): {right:.6f}")
print(f"left spin-up squared norm after boost, initially 1: {left**2:.4f}")
print(f"right spin-up squared norm after boost, initially 1: {right**2:.4f}")
print("vector boost eigenvalues (dimensionless):", show(factors))
print("boosted (1,0,0,0), components t,x,y,z (dimensionless):",
      show(vector_out))
print("initial E (field unit, c=1):", show(E0))
print("initial magnetic field (field unit, c=1):", show(B0))
print("boosted E (field unit, c=1):", show(E1))
print("boosted magnetic field (field unit, c=1):", show(B1))
print("boosted E-iB, real part (field unit):", show(f1.real))
print("boosted E-iB, imaginary part (field unit):", show(f1.imag))
print(f"invariant E^2-B^2 after boost (field unit^2): {(f1 @ f1).real:.4f}")
print("all tests passed")
```

Running it gives:

```
Representation: labels; complex dimension; spins; 2pi sign
left Weyl: (1/2,0); 2; 1/2; -1
right Weyl: (0,1/2); 2; 1/2; -1
Dirac: (1/2,0) + (0,1/2); 4; 1/2 + 1/2; -1
vector: (1/2,1/2); 4; 0 + 1; +1
field strength: (1,0) + (0,1); 6; 1 + 1; +1
vector x vector: (1,1) + (1,0) + (0,1) + (0,0)
vector J^2 eigenvalues (hbar^2): (0.0000, 2.0000, 2.0000, 2.0000)
boost speed along z (c): 0.6000
rapidity (dimensionless): 0.693147
Lorentz factor (dimensionless): 1.2500
left spin-up amplitude factor (dimensionless): 0.707107
right spin-up amplitude factor (dimensionless): 1.414214
left spin-up squared norm after boost, initially 1: 0.5000
right spin-up squared norm after boost, initially 1: 2.0000
vector boost eigenvalues (dimensionless): (0.5000, 1.0000, 1.0000, 2.0000)
boosted (1,0,0,0), components t,x,y,z (dimensionless): (1.2500, 0.0000, 0.0000, 0.7500)
initial E (field unit, c=1): (1.0000, 0.0000, 0.0000)
initial magnetic field (field unit, c=1): (0.0000, 0.0000, 0.0000)
boosted E (field unit, c=1): (1.2500, 0.0000, 0.0000)
boosted magnetic field (field unit, c=1): (0.0000, 0.7500, 0.0000)
boosted E-iB, real part (field unit): (1.2500, 0.0000, 0.0000)
boosted E-iB, imaginary part (field unit): (0.0000, -0.7500, 0.0000)
invariant E^2-B^2 after boost (field unit^2): 1.0000
all tests passed
```
